# Gate Noise from Tunnelling Traps in a Two-Nanometre Oxide

## Problem

A field-effect transistor has a metal gate, an SiO\(_2\) film of thickness \(t=2\) nm and relative permittivity \(\epsilon_r=3.9\), and a gate area \(A=1\ \mu\text{m}^2\). The oxide contains electron traps, spread uniformly in depth and energy with density \(N_t=10^{17}\ \text{cm}^{-3}\,\text{eV}^{-1}\). Electrons tunnel between the silicon and the traps, and the tunnelling probability falls with depth \(x\) as \(e^{-x/\lambda}\), with \(\lambda=0.1\) nm. The temperature is \(T=300\) K.

Each change in a trap's charge changes the drain current. The gate-referred noise is the voltage noise which, in series with the gate of a noiseless transistor, would produce the same current noise. Its spectrum \(S_V(f)\) is one-sided: its integral over positive frequencies is the variance of the voltage.

(a) Find \(\sqrt{S_V}\) at 1 Hz, counting all trapped charge as if it sat at the silicon interface and assuming that the trap times extend far to both sides of \(1/(2\pi f)\).

(b) How does the answer change when the true depth of the charge and the finite thickness of the film are kept?

(c) How much does the spectrum at 1 Hz differ between nominally equal devices?

The traps are independent and exchange electrons with the silicon alone. The drain bias is small, so the channel is uniform, and its response to trapped charge is taken as linear. Fluctuations of the carrier mobility are left out. The length \(\lambda\) belongs to the probability: if the wave amplitude decays as \(e^{-x/a}\), then \(\lambda=a/2\).

## First estimate by scaling

Three quantities matter: the voltage produced by one electron, the number of traps that take part, and the frequency.

One electron at the interface shifts the gate voltage by about its charge divided by the gate capacitance. The capacitance per area is \(C_{\rm ox}=\epsilon_r\epsilon_0/t=1.727\ \mu\text{F/cm}^2\), where \(\epsilon_0\) is the vacuum permittivity. With elementary charge \(q\), the voltage step is

\[
v=\frac{q}{A C_{\rm ox}}=9.28\ \mu\text{V}.
\]

A trap far below the Fermi level stays full and one far above it stays empty. The active traps therefore lie within an energy range of order \(kT=0.02585\) eV. A trap contributes at frequency \(f\) if its time constant is near \(1/(2\pi f)\). Since the time constant grows as \(e^{x/\lambda}\), a range of times by a factor of order \(e\) corresponds to a layer of thickness \(\lambda\). The number of traps in this energy range and layer is of order

\[
n=N_t\,kT\,\lambda A
=10^{17}\times0.02585\times10^{-8}\times10^{-8}=0.2585,
\]

with lengths in centimetres and energies in electronvolts.

These traps produce a voltage variance of order \(n v^2\), spread over a bandwidth of order \(f\). Hence \(S_V\sim n v^2/f\), and at 1 Hz

\[
\sqrt{S_V}\sim 9.3\ \mu\text{V}\times\sqrt{0.26}\,/\sqrt{\text{Hz}}
\approx 5\ \mu\text{V}/\sqrt{\text{Hz}} .
\]

The argument leaves a numerical factor open. It also says nothing about where in the film the active layer lies.

## Solution

### The spectrum of one trap

Let \(p\) be the probability that a trap is full, \(c\) its capture rate when empty and \(e_r\) its emission rate when full. Then

\[
\frac{dp}{dt'}=c(1-p)-e_r p=c-(c+e_r)p ,
\]

where \(t'\) is time. The steady value is \(F=c/(c+e_r)\), and a deviation from it decays with the time constant \(\tau=1/(c+e_r)=F/c\).

In thermal equilibrium, detailed balance requires \(e_r=c\,e^{(E-E_F)/kT}\), where \(E\) is the trap level, with any degeneracy factor absorbed into it, and \(E_F\) is the Fermi level. Therefore

\[
F=\frac{1}{1+e^{(E-E_F)/kT}} .
\]

Let \(s(t')\) be 1 when the trap is full and 0 when it is empty. The product \(s(0)s(t')\) is nonzero only if the trap is full at both times. It is full at the start with probability \(F\), and then full at a later time \(t'\) with probability \(F+(1-F)e^{-t'/\tau}\). Subtracting the squared mean gives the autocovariance

\[
F\left[F+(1-F)e^{-t'/\tau}\right]-F^2=F(1-F)e^{-t'/\tau}.
\]

The one-sided spectrum is four times the cosine transform over positive times. With \(\omega=2\pi f\),

\[
S_1=4F(1-F)\int_0^\infty e^{-t'/\tau}\cos\omega t'\,dt'
=4F(1-F)\frac{\tau}{1+\omega^2\tau^2}.
\]

The factor 4 agrees with the stated convention, because

\[
\int_0^\infty\frac{4\tau}{1+\omega^2\tau^2}\,\frac{d\omega}{2\pi}
=\frac{4}{2\pi}\,\frac{\pi}{2}=1 ,
\]

so that the integral of \(S_1\) over frequency is the variance \(F(1-F)\).

### The gate voltage produced by one electron

For a uniform channel, the carrier density is fixed by the electric field at the silicon surface. We therefore hold this field constant and ask how far the gate voltage must move when an electron is added. In the linear response of a uniform channel the electron acts through its area average, a sheet of charge \(-q/A\) at depth \(x\).

The potential \(\phi\) obeys \(\epsilon_r\epsilon_0\phi''=-\rho\), with \(\rho\) the charge density. The field at the silicon surface also fixes the potential drop inside the silicon, so both the value and the slope of \(\phi\) at the surface stay the same. Between the silicon and the sheet, \(\phi\) therefore does not change. Across the sheet the slope increases by \(q/(A\epsilon_r\epsilon_0)\). This extra slope acts over the remaining distance \(t-x\), so the gate voltage must rise by

\[
\frac{q(t-x)}{A\epsilon_r\epsilon_0}
=\frac{q}{A C_{\rm ox}}\left(1-\frac{x}{t}\right)
=v\left(1-\frac{x}{t}\right).
\]

The sign is positive because more gate voltage is needed to balance the negative charge. It does not affect the spectrum, which contains the square. Charge at the silicon interface has its full effect, and charge at the gate has none.

### The sum over traps

Independent traps add their spectra. The mean number of traps in \(dE\,dx\) is \(N_tA\,dE\,dx\), so the spectrum averaged over many devices is

\[
S_V=v^2N_tA\int dE\int_0^t dx\;w^2(x)\,
\frac{4F(1-F)\tau}{1+\omega^2\tau^2},
\qquad w=1-\frac{x}{t}.
\]

The capture rate falls with depth as \(c=e^{-x/\lambda}/\tau_0\), where \(\tau_0\) is the capture time at the interface, taken to be the same for all energies. Thus \(\tau=F\tau_0e^{x/\lambda}\).

### Part (a): interface charge and a wide range of times

Set \(w=1\). At fixed energy \(d\tau/dx=\tau/\lambda\), hence \(dx=\lambda\,d\tau/\tau\), and

\[
\int_0^t\frac{\tau\,dx}{1+\omega^2\tau^2}
=\lambda\int_{\tau_{\min}}^{\tau_{\max}}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\lambda}{\omega}\left[\arctan\omega\tau_{\max}-\arctan\omega\tau_{\min}\right],
\]

with \(\tau_{\min}=F\tau_0\) and \(\tau_{\max}=F\tau_0e^{t/\lambda}\). If \(\omega\tau_{\min}\ll1\ll\omega\tau_{\max}\), the bracket tends to \(\pi/2\). The integral becomes \(\pi\lambda/(2\omega)=\lambda/(4f)\), and neither \(\tau_0\) nor the factor \(F\) in \(\tau\) remains in it.

For the energy integral, differentiating \(F\) gives \(dF/dE=-F(1-F)/kT\). As \(E\) runs from far below to far above the Fermi level, \(F\) falls from 1 to 0, so

\[
\int F(1-F)\,dE=kT\int_0^1dF=kT .
\]

The factor 4 cancels the 4 in \(\lambda/(4f)\), and

\[
S_V^{(0)}=\frac{v^2N_t\,kT\,\lambda A}{f}
=\frac{n v^2}{f}
=\frac{q^2\,kT\,N_t\lambda}{A C_{\rm ox}^2 f}.
\]

In the last form \(N_t\) and \(kT\) must use the same energy unit. At 1 Hz,

\[
S_V^{(0)}=(9.280\times10^{-6})^2\times0.2585\ \text{V}^2/\text{Hz}
=2.226\times10^{-11}\ \text{V}^2/\text{Hz},
\]

\[
\sqrt{S_V^{(0)}}=4.7\ \mu\text{V}/\sqrt{\text{Hz}} .
\]

At 10 Hz the root is smaller by \(\sqrt{10}\), which gives \(1.5\ \mu\text{V}/\sqrt{\text{Hz}}\). In this limit the spectrum is inversely proportional to area and, at fixed \(N_t\), proportional to temperature. It grows as \(t^2\), because a thicker film has a smaller capacitance.

### Part (b): the real film

The result of part (a) is an upper bound on the averaged spectrum of this model, whatever the value of \(\tau_0\). Two inequalities show this: \(w^2\le1\), and the difference of the two arctangents cannot exceed \(\pi/2\). How far the film stays below the bound depends on \(\tau_0\), which the problem does not give.

The reason is that \(\tau_0\) decides where the active traps lie. The function \(\tau/(1+\omega^2\tau^2)\), seen on a logarithmic scale of \(\tau\) and hence on a linear scale of depth, has its peak at \(\omega\tau=1\). At 1 Hz this means \(\tau=0.159\) s. For a half-filled trap, \(F=1/2\), the corresponding depth is

\[
x_1=\lambda\ln\frac{2}{\omega\tau_0}.
\]

If \(x_1\) is several \(\lambda\) away from both surfaces, the weight can be taken out of the integral at this depth:

\[
S_V\approx S_V^{(0)}\left(1-\frac{x_1}{t}\right)^2 .
\]

The frequency law changes too. Raising \(f\) moves the active layer towards the silicon, since \(dx_1/d\ln f=-\lambda\). Therefore

\[
\frac{d\ln S_V}{d\ln f}\approx-1+\frac{2\lambda}{t-x_1},
\]

and the local exponent \(g\) in \(S_V\propto f^{-g}\) is about \(1-2\lambda/(t-x_1)\), which is less than one.

The table gives the full double integral at 1 Hz, evaluated with the trapezoidal rule over the film and over energies within \(30\,kT\) of the Fermi level. Noise is in \(\mu\text{V}/\sqrt{\text{Hz}}\). The exponent \(g\) belongs to the depth-weighted spectrum and comes from frequencies 5% above and below 1 Hz.

| \(\tau_0\) (s) | \(x_1\) (nm) | noise, \(w=1\) | noise, true \(w\) | \(g\) |
|---|---|---|---|---|
| \(10^{-10}\) | 2.19 | 1.46 | 0.10 | 0.00 |
| \(10^{-8}\) | 1.73 | 4.5 | 0.71 | 0.44 |
| \(10^{-6}\) | 1.27 | 4.71 | 1.71 | 0.73 |
| \(10^{-4}\) | 0.81 | 4.72 | 2.78 | 0.83 |
| \(10^{-2}\) | 0.35 | 4.67 | 3.79 | 0.91 |

For \(\tau_0=10^{-4}\) s the simple formula gives \(4.72\times(1-0.807/2)=2.82\), against 2.78 from the integral, and an exponent \(1-0.2/1.193=0.83\), as in the table. For \(\tau_0=10^{-8}\) s the active layer is less than \(3\lambda\) from the gate. The simple formula then gives 0.64 against 0.71, so it is no longer accurate. For \(\tau_0=10^{-2}\) s the layer is only \(3.5\lambda\) from the silicon, and the formula gives \(4.72\times(1-0.346/2)=3.90\) against 3.79, with an exponent 0.88 against 0.91. For still longer \(\tau_0\) the fast traps are missing and \(g\) rises above one.

In the first row the range of times ends too early. The film spans a factor \(e^{t/\lambda}=e^{20}=4.85\times10^8\) in capture time, so the slowest half-filled trap has \(\tau=\tfrac12\times10^{-10}\times4.85\times10^8=0.024\) s. This is shorter than 0.159 s, and the depth \(x_1\) falls outside the oxide. For \(\omega\tau\ll1\) the single-trap spectrum tends to \(4F(1-F)\tau\), which does not depend on frequency. The spectrum at 1 Hz is therefore nearly flat. The slowest traps, which contribute most when \(w=1\), also lie next to the gate, where their true weight is small.

In the last row the fastest traps begin to be missing. For small \(\omega\tau_0\), the lower arctangent removes a fraction \((2/\pi)\omega F\tau_0\) of the spectrum with \(w=1\) at fixed energy. The average of \(F\) with the weight \(F(1-F)/kT\) is \(\int_0^1F\,dF=1/2\), so the total loss is \(\omega\tau_0/\pi=2f\tau_0\), or 2% here. The square root falls by 1%, from 4.72 to 4.67.

These two effects compete. A short \(\tau_0\) puts the active traps deep in the film, where their charge has less effect on the channel, and a long \(\tau_0\) removes the fast traps. A numerical search over \(\tau_0\) between \(10^{-6}\) s and 10 s finds the largest depth-weighted noise, \(3.9\ \mu\text{V}/\sqrt{\text{Hz}}\), at \(\tau_0\approx0.04\) s. Even there the noise is about one sixth below the value of part (a).

The neglect of exchange with the gate is hardest to defend in the first three rows, where the active traps lie closer to the gate than to the silicon. If the gate exchanged electrons with the same capture time \(\tau_0\) at its own surface, the slowest traps would lie at mid-film, where a half-filled trap has \(\tau=\tfrac14\tau_0e^{10}\). For \(\tau_0\le10^{-6}\) s this is far below 0.159 s, so the spectrum at 1 Hz would be nearly flat and smaller than in the table. The last two rows are not free of the effect either: traps near the gate, which are frozen in this model, would form a second active layer and add noise. All entries show what the stated model gives; a prediction for a real device would need at least the second exchange path, and capture times that may depend on more than depth.

### Part (c): differences between devices

The number \(n=0.26\) is small, so the average over devices need not describe any one of them. Suppose that the traps are placed at random with Poisson statistics. Divide the ranges of energy and depth into cells so small that each holds a trap with a small probability \(\mu_i\). The variance of the number in a cell is then \(\mu_i\) to leading order. If a trap in cell \(i\) adds \(S_{1,i}\) to the spectrum of the trapped number, the variance of the sum is \(\sum_i\mu_iS_{1,i}^2\).

We evaluate it for the conditions of part (a), where the common factor \(v^2\) drops out of relative quantities. The depth integral is

\[
\int\frac{\tau^2\,dx}{(1+\omega^2\tau^2)^2}
=\lambda\int_0^\infty\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}
=\frac{\lambda}{2\omega^2},
\]

and the energy integral is

\[
\int F^2(1-F)^2dE=kT\int_0^1F(1-F)\,dF=\frac{kT}{6}.
\]

With the factor \(4^2=16\) from \(S_1^2\), the variance is

\[
N_tA\times16\times\frac{\lambda}{2\omega^2}\times\frac{kT}{6}=\frac{4n}{3\omega^2}.
\]

The mean is \(n/f=2\pi n/\omega\). Dividing the variance by the squared mean gives

\[
\frac{4n}{3\omega^2}\,\frac{\omega^2}{4\pi^2n^2}=\frac{1}{3\pi^2n}.
\]

The relative standard deviation of the spectrum is the root of this, \(1/\sqrt{3\pi^2\times0.2585}=0.36\). Under the conditions of part (a), the standard deviation of \(S_V\) at 1 Hz between nominally equal devices is thus about 36% of the mean. The depth weight of part (b) is not included in this figure.

This spread may look small for \(n=0.26\), but \(n\) is not the number of contributing traps. One trap contributes at most \(4\times\tfrac14\times1/(2\omega)=1/(2\omega)\), reached at \(F=1/2\) and \(\omega\tau=1\). The mean \(2\pi n/\omega\) therefore equals the contribution of \(4\pi n\approx3.2\) traps of greatest strength. A single device has a sum of a few such spectra, and its noise need not follow a smooth \(1/f\) line. Since \(n\) is proportional to \(A\), the relative spread falls as \(A^{-1/2}\) in this model. The figure assumes that every trap produces the same step \(v\). In a real channel that is not uniform, for example because of discrete dopants, the steps differ from trap to trap and the spread is larger.

## Comparison

The scaling estimate and the solution of part (a) have the same form, \(n v^2/f\), and the factor that scaling left open is one. The total variance explains this value. With \(w=1\), the film holds \(N_t\,kT\,At=5.17\) traps per \(kT\) of energy, and the voltage variance is

\[
v^2N_tA\,t\int F(1-F)\,dE=v^2N_t\,kT\,At=n v^2\,\frac{t}{\lambda}.
\]

The trap times cover \(t/\lambda=20\) factors of \(e\), and the \(1/f\) region covers about as many in frequency. A spectrum \(B/f\) contributes a variance \(B\) for each factor of \(e\). Equating the two totals for a wide range, where the ends matter little, gives \(B=n v^2\).

What scaling misses is the position of the active layer. It treats each electron as if it produced the full step \(v\), which is also the assumption of part (a). In the 2 nm film the layer that is active at 1 Hz can lie anywhere from the silicon side to the gate side, depending on \(\tau_0\). The value \(4.7\ \mu\text{V}/\sqrt{\text{Hz}}\) is thus the answer for interface charge and a bound for the averaged spectrum as long as the traps exchange electrons with the silicon alone. A second path to the gate can add a second active layer, and the bound then need not hold. For \(\tau_0\) between \(10^{-6}\) and \(10^{-2}\) s, the depth-weighted noise in the table lies between 1.7 and \(3.8\ \mu\text{V}/\sqrt{\text{Hz}}\), with exchange with the gate left out; the lower end is the most affected by that omission.

The same dependence affects the reverse problem. If a trap density is inferred from measured noise with the formula of part (a), the density comes out too low by the factor \(S_V/S_V^{(0)}\), within this model. For \(\tau_0=10^{-4}\) s this factor is \((2.78/4.72)^2=0.35\), so the true density would be nearly three times the inferred one. An exponent \(g\) below one is a possible sign of the depth effect, but a trap density that varies with depth could also change the exponent, and in a single small device so can the chance placement of a few traps. The value of \(g\) alone therefore does not settle the matter.

Numbers in the example were calculated in double precision.
